# Why a short-period Si-Ge superlattice can conduct less heat than the alloy: verification in Python

```python
"""Cross-plane heat flow: Si-Ge-like superlattice against random alloy.

Result under test: point mass disorder scatters phonons at the rate
A*omega^4, A = V0*Gamma/(4 pi v^3), whereas a sharp plane interface reflects
a frequency-independent fraction R. With phase lost between interfaces,
R/(1-R) adds per interface. In this model a 4 nm superlattice with sharp
interfaces still conducts slightly more than the alloy; mixing over 0.5 nm at
each interface brings it below. A long-period or perfectly coherent
superlattice need not conduct less than the alloy.

Symbols: omega angular frequency (rad/ps), v speed (nm/ps = km/s), V0 atomic
volume (nm^3), Gamma relative mass variance, ANH*omega^2 anharmonic rate,
P period (nm), mix width of one intermixed interface (nm), q normal
wavenumber, lambda backscattering length of a channel (nm).
Three alike scalar Debye branches, equal stiffness everywhere.
"""
import cmath
import math
import numpy as np
from scipy.constants import k as KB, hbar

M_A, M_B = 28.0, 73.0
M_MEAN = (M_A + M_B) / 2
V0 = 0.02
V_A = 6.4
V_B = V_A * math.sqrt(M_A / M_B)
V_M = V_A * math.sqrt(M_A / M_MEAN)
ANH = 1.5e-4                      # ps, at 300 K
PERIOD, MIX = 4.0, 0.5
GAMMA = 0.25 * ((M_B - M_A) / M_MEAN) ** 2
A_DIS = V0 * GAMMA / (4 * math.pi * V_M ** 3)
K_D = (6 * math.pi ** 2 / V0) ** (1 / 3)
SPACING = V0 ** (1 / 3)
UNIT = 1e21                       # 1/(nm ps) to 1/(m s)
rng = np.random.default_rng(7)


# ---------- random-mass lattice: decay of a plane wave in time ----------
def plane_wave_decay(index, t_end, scale=1.0, samples=5, dt=0.25):
    """Energy decay rate; unit spring, unit mean mass, unit spacing.

    scale multiplies the mass contrast of the two species."""
    shape = (40, 44, 48)
    kvec = [2 * math.pi * i / n for i, n in zip(index, shape)]
    omega = math.sqrt(sum(2 - 2 * math.cos(q) for q in kvec))
    x, y, z = np.ogrid[:shape[0], :shape[1], :shape[2]]
    wave = np.exp(1j * (kvec[0] * x + kvec[1] * y + kvec[2] * z))
    steps = int(t_end / dt)
    power = np.zeros(steps)
    count = wave.size
    offset = scale * (M_B - M_A) / (2 * M_MEAN)
    for _ in range(samples):
        masses = np.full(count, 1 - offset)
        masses[:count // 2] = 1 + offset
        kick = dt / rng.permutation(masses).reshape(shape)
        u = wave.copy()
        vel = -1j * omega * wave * cmath.exp(0.5j * omega * dt)
        for step in range(steps):
            force = -6 * u
            for axis in range(3):
                force += np.roll(u, 1, axis)
                force += np.roll(u, -1, axis)
            vel += kick * force
            u += dt * vel
            amp = (np.vdot(wave, u) + 1j * np.vdot(wave, vel) / omega)
            power[step] += abs(amp / (2 * count)) ** 2 / samples
    times = dt * np.arange(1, steps + 1)
    use = times > 10
    return omega, -np.polyfit(times[use], np.log(power[use]), 1)[0]


grid_term = 2 - 2 * np.cos(math.pi * (np.arange(120) + 0.5) / 120)
LATTICE_OM2 = (grid_term[:, None, None] + grid_term[None, :, None]
               + grid_term[None, None, :]).ravel()


def golden_rule(omega, gamma, half_width=0.05):
    """Weak-contrast rate, with the density of states found by counting."""
    inside = ((LATTICE_OM2 > (omega - half_width) ** 2)
              & (LATTICE_OM2 < (omega + half_width) ** 2))
    dos = np.mean(inside) / (2 * half_width)
    return 0.5 * math.pi * gamma * omega ** 2 * dos


def pole_rate(omega_k, gamma, broadening=0.05):
    """Shifted frequency and decay rate from the averaged wave equation."""
    def self_energy(x):
        return gamma * x ** 2 * np.mean(
            1 / (x + 1j * broadening - LATTICE_OM2))

    x = omega_k ** 2
    for _ in range(8):
        x = omega_k ** 2 + self_energy(x).real
    slope = (self_energy(x + 0.1) - self_energy(x - 0.1)).real / 0.2
    shifted = math.sqrt(x)
    return shifted, -self_energy(x).imag / ((1 - slope) * shifted)


decay = []
for index, t_end in (((4, 3, 2), 60.0), ((6, 5, 4), 35.0)):
    om, rate = plane_wave_decay(index, t_end)
    shifted, pole = pole_rate(om, GAMMA)
    law = GAMMA * om ** 4 / (4 * math.pi)
    decay.append((om, shifted, rate, pole, golden_rule(om, GAMMA), law))
    # finite box, few samples and second-order self-energy
    assert abs(rate / pole - 1) < 0.25, (om, rate, pole)
    assert abs(rate / law - 1) < 0.25, (om, rate, law)
power_law = (math.log(decay[1][2] / decay[0][2])
             / math.log(decay[1][0] / decay[0][0]))
assert abs(power_law - 4) < 1.0, power_law
om_weak, rate_weak = plane_wave_decay((6, 5, 4), 60.0, scale=0.5, samples=4)
golden_weak = golden_rule(om_weak, GAMMA / 4)
assert abs(rate_weak / golden_weak - 1) < 0.25, (rate_weak, golden_weak)


# ---------- exact scattering by layered lattices ----------
def transmission(device, left, right, om2, s_par=0.0):
    """Energy transmission; unit springs, s_par is transverse stiffness."""
    q_left = math.acos(1 + (s_par - left * om2) / 2)
    q_right = math.acos(1 + (s_par - right * om2) / 2)
    ahead, here = cmath.exp(1j * q_right), 1.0 + 0j
    for mass in [right] + list(device)[::-1] + [left]:
        ahead, here = here, (2 + s_par - mass * om2) * here - ahead
    incoming = ((here - ahead * cmath.exp(1j * q_left))
                / (-2j * math.sin(q_left)))
    return math.sin(q_right) / (math.sin(q_left) * abs(incoming) ** 2)


om2_long = 0.05 ** 2 / M_MEAN
for tilt in (0.0, 0.5, 0.8):
    s_par = tilt ** 2 * M_A * om2_long
    qa = math.sqrt(M_A * om2_long - s_par)
    qb = math.sqrt(M_B * om2_long - s_par)
    exact_R = 1 - transmission([], M_A, M_B, om2_long, s_par)
    assert abs(exact_R / ((qa - qb) / (qa + qb)) ** 2 - 1) < 0.02
R_normal = ((math.sqrt(M_A) - math.sqrt(M_B))
            / (math.sqrt(M_A) + math.sqrt(M_B))) ** 2

ramp_sites = 20
ramp = [M_A + (M_B - M_A) * (j + 0.5) / ramp_sites for j in range(ramp_sites)]
ramp_R = 1 - transmission(ramp, M_A, M_B, om2_long)
ramp_x = 0.5 * ramp_sites * math.sqrt(om2_long) * (M_A ** 0.5 + M_B ** 0.5)
ramp_formula = R_normal * (math.sin(ramp_x) / ramp_x) ** 2
assert abs(ramp_R / ramp_formula - 1) < 0.08   # weak-reflection formula

om2_mid = 0.5 ** 2 / M_MEAN
R_mid = 1 - transmission([], M_A, M_B, om2_mid)
mean_T = np.mean([transmission([M_B] * n, M_A, M_A, om2_mid)
                  for n in range(600)])
added = (1 / mean_T - 1) / (R_mid / (1 - R_mid))
assert abs(added - 2) < 0.06

n_interfaces = 40
logs = []
for _ in range(600):
    stack = []
    for layer, n in enumerate(rng.integers(10, 60, n_interfaces - 1)):
        stack += [M_B if layer % 2 == 0 else M_A] * int(n)
    logs.append(math.log(transmission(stack, M_A, M_A, om2_mid)))
log_mean, log_law = np.mean(logs), n_interfaces * math.log(1 - R_mid)
assert abs(log_mean / log_law - 1) < 0.2       # sampling noise
T_ohmic = 1 / (1 + n_interfaces * R_mid / (1 - R_mid))

cells = ([M_A] * 7 + [M_B] * 7) * 20
T_long = transmission(cells, M_MEAN, M_MEAN, (0.5 / 14) ** 2 / M_MEAN)
T_bragg = transmission(cells, M_MEAN, M_MEAN, (math.pi / 14) ** 2 / M_MEAN)
assert T_long > 0.95 and T_bragg < 0.01


# ---------- heat conduction ----------
def mode_heat(om, temp):
    x = hbar * om * 1e12 / (KB * temp)
    return KB * (x / (2 * np.sinh(x / 2))) ** 2


def disorder_rate(om, floor):
    rate = A_DIS * om ** 4
    return np.minimum(rate, V_M / SPACING) if floor else rate


def alloy_spectrum(om, temp=300.0, film=np.inf, floor=False):
    om = om[:, None]
    c = ((np.arange(200) + 0.5) / 200)[None, :]
    rate = ANH * temp / 300 * om ** 2 + disorder_rate(om, floor)
    lam = 1 / (rate / (2 * V_M * c) + 1 / film)
    channels = np.mean((om / V_M) ** 2 * c * lam, axis=1) / (2 * math.pi)
    return 3 * UNIT * mode_heat(om[:, 0], temp) * channels / (2 * math.pi)


def incoherent_spectrum(om, period, mix, temp=300.0, film=np.inf,
                        floor=False):
    om = om[:, None]
    c = ((np.arange(200) + 0.5) / 200)[None, :]
    k_a = om / V_A
    par2 = k_a ** 2 * (1 - c ** 2)
    qa = k_a * c
    qb = np.sqrt((om / V_B) ** 2 - par2)
    qm = np.sqrt((om / V_M) ** 2 - par2)
    r = (qa - qb) / (qa + qb) * np.sinc((qa + qb) * mix / (2 * math.pi))
    frac = 2 * mix / period
    anh = ANH * temp / 300 * om ** 2
    inv = (1 - frac) / 2 * anh * om / 2 * (1 / (V_A ** 2 * qa)
                                           + 1 / (V_B ** 2 * qb))
    inv = inv + frac * (anh + disorder_rate(om, floor)) * om / (
        2 * V_M ** 2 * qm)
    inv = inv + 2 / period * r ** 2 / (1 - r ** 2) + 1 / film
    channels = np.mean(k_a ** 2 * c / inv, axis=1) / (2 * math.pi)
    return 3 * UNIT * mode_heat(om[:, 0], temp) * channels / (2 * math.pi)


def bloch_spectrum(om, period, mix, temp=300.0, film=np.inf, floor=False):
    om = om[:, None]
    t = ((np.arange(400) + 0.5) / 400)[None, :]
    par2 = (om / V_B) ** 2 * t

    def cos_bloch(w):
        qa = np.sqrt((w / V_A) ** 2 - par2 + 0j)
        qb = np.sqrt((w / V_B) ** 2 - par2 + 0j)
        a, b = qa * period / 2, qb * period / 2
        return (np.cos(a) * np.cos(b) - 0.5 * (qa / qb + qb / qa)
                * np.sin(a) * np.sin(b)).real

    f = cos_bloch(om)
    h = 1e-4 * om
    slope = np.abs(cos_bloch(om + h) - cos_bloch(om - h)) / (2 * h)
    speed = period * np.sqrt(np.clip(1 - f ** 2, 0, None)) / (slope + 1e-300)
    speed = np.minimum(speed, V_A)
    rate = (ANH * temp / 300 * om ** 2
            + 2 * mix / period * disorder_rate(om, floor))
    lam = 2 * speed / rate
    lam = lam / (1 + lam / film)
    channels = np.mean((om / V_B) ** 2 / 2 * lam, axis=1) / (2 * math.pi)
    return 3 * UNIT * mode_heat(om[:, 0], temp) * channels / (2 * math.pi)


def tunnel_spectrum(om, period):
    """Upper bound for waves evanescent in the fast layers."""
    om = om[:, None]
    t = ((np.arange(400) + 0.5) / 400)[None, :]
    ka2, kb2 = (om / V_A) ** 2, (om / V_B) ** 2
    decay_k = np.sqrt((kb2 - ka2) * t)
    qb = np.sqrt((kb2 - ka2) * (1 - t))
    barrier = ((qb ** 2 + decay_k ** 2) / (2 * qb * decay_k)
               * np.sinh(decay_k * period / 2)) ** 2
    channels = np.mean((kb2 - ka2) / 2 * period / barrier, axis=1)
    return (3 * UNIT * mode_heat(om[:, 0], 300.0) * channels
            / (2 * math.pi) ** 2)


def integral(spectrum, low, high, *args, n=800, **options):
    om = low + (high - low) * (np.arange(n) + 0.5) / n
    return float(np.sum(spectrum(om, *args, **options)) * (high - low) / n)


def superlattice(period, mix, switch=1.0, k_max=K_D, **options):
    edge = switch * math.pi * V_M / period
    return (integral(bloch_spectrum, 0, edge, period, mix, n=200, **options)
            + integral(incoherent_spectrum, edge, V_B * k_max, period, mix,
                       **options))


def alloy(k_max=K_D, **options):
    return integral(alloy_spectrum, 0, V_M * k_max, n=2000, **options)


kappa_alloy = alloy()
closed = (UNIT * KB / (2 * math.pi ** 2 * V_M)
          * math.atan(V_M * K_D * math.sqrt(A_DIS / ANH))
          / math.sqrt(A_DIS * ANH))
assert abs(closed / kappa_alloy - 1) < 0.03    # classical against quantum

om_c = math.pi * V_M / PERIOD
probe = np.array([0.1 * om_c])
kinetic = (UNIT * mode_heat(probe, 300.0) * (probe / V_M) ** 2 * V_M
           / (ANH * probe ** 2) / (2 * math.pi ** 2))
bloch_ratio = float((bloch_spectrum(probe, PERIOD, 0.0) / kinetic)[0])
assert abs(bloch_ratio - 1) < 0.02

lam_interface = PERIOD / 2 * (1 - R_normal) / R_normal
om_x = (2 * V_M / (A_DIS * lam_interface)) ** 0.25
bands_alloy = [integral(alloy_spectrum, 0, om_c),
               integral(alloy_spectrum, om_c, om_x),
               integral(alloy_spectrum, om_x, V_M * K_D)]
bands_sl = [integral(bloch_spectrum, 0, om_c, PERIOD, MIX, n=200),
            integral(incoherent_spectrum, om_c, om_x, PERIOD, MIX),
            integral(incoherent_spectrum, om_x, V_B * K_D, PERIOD, MIX)]
kappa_sl = sum(bands_sl)
assert kappa_sl < kappa_alloy
assert bands_sl[1] < 0.5 * bands_alloy[1]
table = [(p, superlattice(p, MIX), superlattice(p, 0.0))
         for p in (4.0, 8.0, 20.0)]
assert table[-1][2] > kappa_alloy
kappa_coherent = integral(bloch_spectrum, 0, V_B * K_D, PERIOD, 0.0, n=1500)
assert kappa_coherent > kappa_alloy
tunnel = integral(tunnel_spectrum, om_c, V_B * K_D, PERIOD)

W = "W/(m K)"
TWO_PI = 2 * math.pi
print(f"masses {M_A:.0f}, {M_B:.0f} u; atomic volume {V0} nm^3")
print(f"speeds fast, slow, mean medium: {V_A:.2f}, {V_B:.2f}, {V_M:.2f} km/s")
print(f"anharmonic coefficient B at 300 K: {ANH * 1e-12:.2e} s")
print(f"period {PERIOD} nm, mixed width {MIX} nm per interface")
print(f"atomic spacing {SPACING:.3f} nm; Debye wavenumber {K_D:.2f} 1/nm")
print(f"mass variance Gamma {GAMMA:.4f}; A {A_DIS * 1e-36:.3e} s^3")
print("plane-wave decay in random-mass lattice (lattice units):")
for om, shifted, rate, pole, golden, law in decay:
    print(f"full contrast, omega {om:.3f}, shifted to {shifted:.3f}:")
    print(f"  measured {rate:.5f}, pole {pole:.5f}, "
          f"golden rule {golden:.5f}, omega^4 law {law:.5f}")
print(f"half contrast, omega {om_weak:.3f}: measured {rate_weak:.5f}, "
      f"golden rule {golden_weak:.5f}")
print(f"measured power of omega in decay rate: {power_law:.2f}")
print(f"normal-incidence reflection R: {R_normal:.4f}")
print(f"20-site ramp: R exact {ramp_R:.4f}, formula {ramp_formula:.4f}")
print(f"phase-averaged layer: R/(1-R) counted {added:.3f} times")
print(f"40 random interfaces: mean ln T {log_mean:.2f}, law {log_law:.2f}")
print(f"40 interfaces, phase lost: T {T_ohmic:.3f}")
print(f"20 periods, kP=0.5: T {T_long:.4f}; kP=pi: T {T_bragg:.1e}")
print(f"Bloch / mean-medium heat flow at 0.1 omega_c: {bloch_ratio:.4f}")
for thz in (0.5, 1.0, 2.0, 4.0):
    mfp = V_M / (A_DIS * (TWO_PI * thz) ** 4)
    print(f"alloy disorder mean free path at {thz} THz: {mfp:.4g} nm")
print(f"interface backscattering length, normal: {lam_interface:.1f} nm")
print(f"half-heat frequency sqrt(B/A)/2pi: "
      f"{math.sqrt(ANH / A_DIS) / TWO_PI:.2f} THz")
print(f"window omega_c/2pi {om_c / TWO_PI:.2f} THz to omega_x/2pi "
      f"{om_x / TWO_PI:.2f} THz")
print(f"pure-layer classical conductivity: "
      f"{UNIT * KB * K_D / (2 * math.pi ** 2 * ANH):.1f} {W}")
print(f"alloy: {kappa_alloy:.2f} {W}; classical closed form {closed:.2f} {W}")
print(f"superlattice: {kappa_sl:.2f} {W}; ratio {kappa_sl / kappa_alloy:.3f}")
for name, al, sl in zip(("below", "inside", "above"), bands_alloy, bands_sl):
    print(f"{name} window: alloy {al:.2f}, superlattice {sl:.2f} {W}")
for p, mixed, sharp in table:
    print(f"period {p:.0f} nm: mixed {mixed:.2f}, sharp {sharp:.2f} {W}")
print(f"perfect coherent sharp superlattice: {kappa_coherent:.1f} {W}")
print(f"coherence kept up to 2 omega_c: "
      f"{superlattice(PERIOD, MIX, switch=2.0):.2f} {W}")
print(f"tunnelling adds at most {tunnel:.3f} {W}")
print(f"phase error 2k*(one atomic spacing) at omega_c, omega_x: "
      f"{2 * om_c / V_M * SPACING:.2f}, {2 * om_x / V_M * SPACING:.2f} rad")
k_ac = K_D / 2 ** (1 / 3)
for name, options in (("1 um film", {"film": 1000.0}),
                      ("400 K", {"temp": 400.0}),
                      ("acoustic-only cutoff", {"k_max": k_ac}),
                      ("disorder path floor", {"floor": True})):
    print(f"{name}: alloy {alloy(**options):.2f}, superlattice "
          f"{superlattice(PERIOD, MIX, **options):.2f} {W}")
print("success")
```

Printed output:

```
masses 28, 73 u; atomic volume 0.02 nm^3
speeds fast, slow, mean medium: 6.40, 3.96, 4.77 km/s
anharmonic coefficient B at 300 K: 1.50e-16 s
period 4.0 nm, mixed width 0.5 nm per interface
atomic spacing 0.271 nm; Debye wavenumber 14.36 1/nm
mass variance Gamma 0.1985; A 2.919e-42 s^3
plane-wave decay in random-mass lattice (lattice units):
full contrast, omega 0.794, shifted to 0.782:
  measured 0.00595, pole 0.00608, golden rule 0.00683, omega^4 law 0.00629
full contrast, omega 1.257, shifted to 1.211:
  measured 0.03538, pole 0.03615, golden rule 0.04960, omega^4 law 0.03948
half contrast, omega 1.257: measured 0.01140, golden rule 0.01240
measured power of omega in decay rate: 3.88
normal-incidence reflection R: 0.0553
20-site ramp: R exact 0.0406, formula 0.0399
phase-averaged layer: R/(1-R) counted 1.998 times
40 random interfaces: mean ln T -2.58, law -2.56
40 interfaces, phase lost: T 0.274
20 periods, kP=0.5: T 0.9990; kP=pi: T 6.6e-08
Bloch / mean-medium heat flow at 0.1 omega_c: 0.9998
alloy disorder mean free path at 0.5 THz: 1.676e+04 nm
alloy disorder mean free path at 1.0 THz: 1047 nm
alloy disorder mean free path at 2.0 THz: 65.47 nm
alloy disorder mean free path at 4.0 THz: 4.092 nm
interface backscattering length, normal: 34.2 nm
half-heat frequency sqrt(B/A)/2pi: 1.14 THz
window omega_c/2pi 0.60 THz to omega_x/2pi 2.80 THz
pure-layer classical conductivity: 67.0 W/(m K)
alloy: 10.14 W/(m K); classical closed form 10.29 W/(m K)
superlattice: 7.05 W/(m K); ratio 0.695
below window: alloy 3.37, superlattice 3.34 W/(m K)
inside window: alloy 4.90, superlattice 0.51 W/(m K)
above window: alloy 1.86, superlattice 3.20 W/(m K)
period 4 nm: mixed 7.05, sharp 10.36 W/(m K)
period 8 nm: mixed 8.17, sharp 12.20 W/(m K)
period 20 nm: mixed 12.52, sharp 16.49 W/(m K)
perfect coherent sharp superlattice: 21.6 W/(m K)
coherence kept up to 2 omega_c: 8.23 W/(m K)
tunnelling adds at most 0.007 W/(m K)
phase error 2k*(one atomic spacing) at omega_c, omega_x: 0.43, 2.00 rad
1 um film: alloy 5.61, superlattice 3.96 W/(m K)
400 K: alloy 8.73, superlattice 6.14 W/(m K)
acoustic-only cutoff: alloy 9.98, superlattice 6.53 W/(m K)
disorder path floor: alloy 10.35, superlattice 7.14 W/(m K)
success
```
